# Young modulus of a perforated sheet and the solid's Poisson ratio: test program

```python
"""
RESULT UNDER TEST
A plane-stress sheet of homogeneous isotropic solid (Young modulus E, Poisson
ratio nu) has traction-free holes.  For every direction of uniaxial mean stress,
the ratio E*/E of effective to solid Young modulus does not depend on nu.
Moreover E*S(nu) - E*S(0) = nu * [[0,-1,0],[-1,0,0],[0,0,2]], where S is the
effective compliance for (xx, yy, xy) with engineering shear strain.

METHOD
Periodic displacement problem solved with high-order finite elements.
Internal units: solid modulus = 1, hole pitch = 1.  phi = hole area fraction.
Strain order: xx, yy, xy, zz, yz, xz (engineering shears).
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import cho_factor, cho_solve


def hooke_3d(nu):
    mu = 1 / (2 * (1 + nu))
    lam = nu / ((1 + nu) * (1 - 2 * nu))
    C = np.diag([2 * mu, 2 * mu, mu, 2 * mu, mu, mu])
    normal = [0, 1, 3]
    C[np.ix_(normal, normal)] += lam
    return C


def hooke_plane_stress(nu):
    C = hooke_3d(nu)
    return C[:3, :3] - np.outer(C[:3, 3], C[3, :3]) / C[3, 3]


def line_basis(p):
    """Lobatto nodes, Gauss points and weights, basis values and slopes."""
    inner = np.sort(np.real(leg.Legendre.basis(p).deriv().roots()))
    nodes = np.concatenate([[-1.0], inner, [1.0]])
    xq, wq = leg.leggauss(p + 5)
    inverse = np.linalg.inv(leg.legvander(nodes, p))
    slopes = np.stack([leg.Legendre.basis(k).deriv()(xq) if k else 0 * xq
                       for k in range(p + 1)], axis=1)
    return nodes, wq, leg.legvander(xq, p) @ inverse, slopes @ inverse


class Cell:
    """Row of unit squares, each with one hole of edge radius r(angle)."""

    def __init__(self, radii, breaks=(0, 0.35, 1), p=10):
        nodes, wq, L, D = line_basis(p)
        self.area = float(len(radii))
        coords, inner_layer = [], []
        for column, radius in enumerate(radii):
            for side in range(4):
                local = np.pi / 4 * nodes
                angle = local + side * np.pi / 2
                for s0, s1 in zip(breaks[:-1], breaks[1:]):
                    s = (s0 + (s1 - s0) * (nodes + 1) / 2)[:, None]
                    rho = (1 - s) * radius(angle) + s * 0.5 / np.cos(local)
                    coords.append(np.stack([
                        (column + rho * np.cos(angle)).ravel(),
                        (rho * np.sin(angle)).ravel()]))
                    inner_layer.append(s0 == 0)
        xy = np.array(coords)
        big = 10**8
        kx = np.rint((xy[:, 0] / self.area) % 1 * big).astype(np.int64) % big
        ky = np.rint(xy[:, 1] % 1 * big).astype(np.int64) % big
        unique, ids = np.unique((kx * big + ky).ravel(), return_inverse=True)
        ids = np.asarray(ids).reshape(kx.shape)
        self.nn = len(unique)
        N, Na, Nb = np.kron(L, L), np.kron(D, L), np.kron(L, D)
        self.raw, self.elements, self.edges = [], [], []
        n = N.shape[1]
        for (x, y), node, at_hole in zip(xy, ids, inner_layer):
            xa, xb, ya, yb = Na @ x, Nb @ x, Na @ y, Nb @ y
            det = xa * yb - xb * ya
            assert det.min() > 0
            gx = (yb[:, None] * Na - ya[:, None] * Nb) / det[:, None]
            gy = (xa[:, None] * Nb - xb[:, None] * Na) / det[:, None]
            w = np.kron(wq, wq) * det
            B = np.zeros((len(w), 3, 2 * n))
            B[:, 0, :n] = gx
            B[:, 1, n:] = gy
            B[:, 2, :n] = gy
            B[:, 2, n:] = gx
            self.raw.append((node, N, gx, gy, w))
            self.elements.append((np.concatenate([node, node + self.nn]), B, w))
            if at_hole:
                e = node[:p + 1]
                dx, dy = D @ x[:p + 1], D @ y[:p + 1]
                J = np.hypot(dx, dy)
                tx, ty = dx / J, dy / J
                b = np.hstack([(tx / J)[:, None] * D, (ty / J)[:, None] * D])
                macro = np.stack([tx**2, ty**2, tx * ty], axis=1)
                self.edges.append((np.concatenate([e, e + self.nn]), b, macro,
                                   wq * J))
        self.phi = 1 - sum(w.sum() for _, _, w in self.elements) / self.area


def homogenize(elements, ndof, pinned, C, m, area, edges=(), rim=0.0):
    """Effective stiffness for m macroscopic strains, and periodic response."""
    K, F, C0 = np.zeros((ndof, ndof)), np.zeros((ndof, m)), np.zeros((m, m))
    for dofs, B, w in elements:
        nb, nd = B.shape[1:]
        CB = C[:nb, :nb] @ B
        Ke = (B * w[:, None, None]).reshape(-1, nd).T @ CB.reshape(-1, nd)
        mean_B = np.tensordot(w, B, axes=1)
        np.add.at(K, (dofs[:, None], dofs[None, :]), Ke)
        np.add.at(F, dofs, (C[:m, :nb] @ mean_B).T)
        C0 += w.sum() * C[:m, :m]
    if rim:
        for dofs, b, macro, w in edges:
            wb = rim * w[:, None] * b
            np.add.at(K, (dofs[:, None], dofs[None, :]), wb.T @ b)
            np.add.at(F, dofs, wb.T @ macro)
            C0 += rim * (macro * w[:, None]).T @ macro
    free = np.setdiff1d(np.arange(ndof), pinned)
    U = np.zeros((ndof, m))
    U[free] = -cho_solve(cho_factor(K[np.ix_(free, free)]), F[free])
    return (C0 + F.T @ U) / area, U


def sheet(cell, nu, rim=0.0):
    Ceff, U = homogenize(cell.elements, 2 * cell.nn, [0, cell.nn],
                         hooke_plane_stress(nu), 3, cell.area, cell.edges, rim)
    return np.linalg.inv(Ceff), U


def stress_field(cell, nu, S, U, mean_stress):
    strain = S @ mean_stress
    u = U @ strain
    C = hooke_plane_stress(nu)
    field = np.concatenate([(strain + B @ u[d]) @ C.T
                            for d, B, _ in cell.elements])
    weight = np.concatenate([w for _, _, w in cell.elements]) / cell.area
    return field, weight


def young(S, degrees):
    c, s = np.cos(np.radians(degrees)), np.sin(np.radians(degrees))
    v = np.array([c * c, s * s, c * s])
    return 1 / (v @ S @ v)


def circle(R):
    return lambda angle: R + 0 * angle


def solid_sheet_3d(cell, nu, thickness):
    """Full 3D response of a sheet with free faces, symmetric about midplane."""
    z, wz = leg.leggauss(4)
    even = [1 + 0 * z, (3 * z**2 - 1) / 2]
    d_even = [0 * z, 3 * z]
    odd = [z, (5 * z**3 - 3 * z) / 2]
    d_odd = [1 + 0 * z, (15 * z**2 - 3) / 2]
    stretch = 2 / thickness
    elements = []
    for node, N, gx, gy, w in cell.raw:
        n, parts = len(node), []
        for k in range(len(z)):
            B = np.zeros((len(w), 6, 6 * n))
            for j in range(2):
                X = slice(j * n, (j + 1) * n)
                Y = slice((2 + j) * n, (3 + j) * n)
                Z = slice((4 + j) * n, (5 + j) * n)
                B[:, 0, X] = even[j][k] * gx
                B[:, 2, X] = even[j][k] * gy
                B[:, 5, X] = stretch * d_even[j][k] * N
                B[:, 1, Y] = even[j][k] * gy
                B[:, 2, Y] = even[j][k] * gx
                B[:, 4, Y] = stretch * d_even[j][k] * N
                B[:, 3, Z] = stretch * d_odd[j][k] * N
                B[:, 4, Z] = odd[j][k] * gy
                B[:, 5, Z] = odd[j][k] * gx
            parts.append(B)
        dofs = np.concatenate([node + block * cell.nn for block in range(6)])
        weights = np.concatenate([w * wk / 2 for wk in wz])
        elements.append((dofs, np.concatenate(parts), weights))
    Ceff, _ = homogenize(elements, 6 * cell.nn, [0, 2 * cell.nn],
                         hooke_3d(nu), 3, cell.area)
    return young(np.linalg.inv(Ceff), 0)


# ---- Local energy identity, from the inverted 3D Hooke law ----
rng = np.random.default_rng(1)
for nu in (-0.5, 0.1, 0.45):
    sx, sy, sxy = stress = rng.normal(size=3)
    energy = stress @ np.linalg.inv(hooke_plane_stress(nu)) @ stress
    identity = (sx + sy)**2 - 2 * (1 + nu) * (sx * sy - sxy**2)
    assert abs(energy - identity) < 1e-11

# ---- Two different lopsided holes: no symmetry helps the theorem ----
lopsided = Cell([
    lambda a: 0.30 * (1 + 0.12 * np.cos(2 * a - 0.8) + 0.05 * np.cos(3 * a)),
    lambda a: 0.22 * (1 + 0.12 * np.cos(2 * a + 1.9) + 0.05 * np.sin(3 * a))])
test_nus = (-0.5, 0.0, 0.45)
solutions = {nu: sheet(lopsided, nu) for nu in test_nus}
angles = np.arange(0, 180, 15)
ratios = np.array([[young(solutions[nu][0], a) for a in angles]
                   for nu in test_nus])
direction_spread = np.ptp(ratios, axis=0).max()
# Tolerances below allow for the finite polynomial degree of the elements.
assert direction_spread < 1e-4
assert np.ptp(ratios[1]) > 0.01          # the pattern is truly anisotropic
shift = np.array([[0, -1, 0], [-1, 0, 0], [0, 0, 2.0]])
shift_error = max(np.abs(solutions[nu][0] - solutions[0.0][0]
                         - nu * shift).max() for nu in test_nus)
assert shift_error < 2e-4

mean_stress = np.array([1.0, 0.5, 0.3])
fields = {}
det_error = 0.0
for nu in test_nus:
    f, w = stress_field(lopsided, nu, *solutions[nu], mean_stress)
    fields[nu] = f
    assert np.allclose(w @ f, mean_stress, atol=1e-8)
    mean_det = w @ (f[:, 0] * f[:, 1] - f[:, 2]**2)
    det_error = max(det_error, abs(mean_det - (1.0 * 0.5 - 0.3**2)))
assert det_error < 1e-3
rms = np.sqrt(w @ (fields[0.0]**2).sum(axis=1))
field_change = np.sqrt(w @ ((fields[0.45] - fields[-0.5])**2).sum(axis=1)) / rms
assert field_change < 5e-3

# ---- Dilute circular holes: slope of E/E* against porosity ----
slopes = []
for phi in (0.01, 0.02):
    small = Cell([circle(np.sqrt(phi / np.pi))], breaks=(0, 0.06, 0.25, 1))
    slopes.append((1 / young(sheet(small, 0.25)[0], 0) - 1) / phi)
dilute_slope = 2 * slopes[0] - slopes[1]
assert abs(dilute_slope - 3) < 0.03      # remainder is second order in phi

# ---- Worked example: perforated organosilicate membrane ----
E_solid, nu_solid = 10.0, 0.25           # GPa, rough typical values
pitch, diameter, thickness = 2.0, 1.0, 0.1   # micrometres
tension = 20.0                           # MPa, mean over whole section
rim_width, rim_excess = 0.005, 40.0      # micrometres, GPa (rough)
crack_energy = 3.0                       # J/m2, rough

R = diameter / (2 * pitch)
array = Cell([circle(R)])
assert abs(array.phi - np.pi * R**2) < 1e-8
example_nus = (0.15, 0.25, 0.35)
S_ex = {nu: sheet(array, nu) for nu in example_nus}
E_axis = {nu: young(S_ex[nu][0], 0) for nu in example_nus}
E_diag = {nu: young(S_ex[nu][0], 45) for nu in example_nus}
bulk = {nu: 2 * (1 - nu) / S_ex[nu][0][:2, :2].sum() for nu in example_nus}
shear = {nu: 2 * (1 + nu) / S_ex[nu][0][2, 2] for nu in example_nus}
nu_eff = {nu: -S_ex[nu][0][0, 1] * E_axis[nu] for nu in example_nus}
example_spread = np.ptp(list(E_axis.values()))
assert example_spread < 1e-5 and np.ptp(list(E_diag.values())) < 1e-5
assert np.ptp(list(bulk.values())) > 1e-2
assert np.ptp(list(shear.values())) > 1e-3
coarse = young(sheet(Cell([circle(R)], p=7), nu_solid)[0], 0)
mesh_change = abs(coarse - E_axis[nu_solid])
assert mesh_change < 1e-4

S, U = S_ex[nu_solid]
uniaxial = np.array([1.0, 0, 0])
f, w = stress_field(array, nu_solid, S, U, uniaxial)
mean_trace_sq = w @ (f[:, 0] + f[:, 1])**2
assert abs(mean_trace_sq - 1 / E_axis[nu_solid]) < 1e-4

# Hoop stress at a free edge equals E times hoop strain.
strain = S @ uniaxial
hoop = np.concatenate([macro @ strain + b @ (U @ strain)[d]
                       for d, b, macro, _ in array.edges])
peak, lowest = hoop.max(), hoop.min()

# Very long holes: uniform axial strain, zero mean axial stress.
E_long = {}
for nu in example_nus:
    C4, _ = homogenize(array.elements, 2 * array.nn, [0, array.nn],
                       hooke_3d(nu), 4, array.area)
    E_long[nu] = 1 / np.linalg.inv(C4)[0, 0]
    formula = (1 - nu**2) / E_axis[nu] + nu**2 / (1 - array.phi)
    assert abs(1 / E_long[nu] - formula) < 1e-5
assert np.ptp(list(E_long.values())) > 1e-3

# Finite thickness must lie between the plane-stress and long-hole values.
mesh_3d = Cell([circle(R)], p=6)
E_thin = solid_sheet_3d(mesh_3d, nu_solid, thickness / pitch)
E_thick = solid_sheet_3d(mesh_3d, nu_solid, 1.0)
for value in (E_thin, E_thick):
    assert E_axis[nu_solid] - 1e-4 < value < E_long[nu_solid] + 1e-4
assert E_thin < E_thick

# A bonded stiff rim: hole edge of the sheet is no longer traction-free.
rim = rim_excess * rim_width / (E_solid * pitch)
E_rim = {nu: young(sheet(array, nu, rim)[0], 0) for nu in example_nus}
E_strong = {nu: young(sheet(array, nu, 1.0)[0], 0) for nu in example_nus}
assert np.ptp(list(E_strong.values())) > 1e-3

wrinkle = (np.pi**2 * E_solid * 1e3 / (12 * (1 - nu_solid**2))
           * (thickness / diameter)**2)
peak_MPa = peak * tension
flaw = crack_energy * E_solid * 1e9 / (1.12**2 * np.pi * (peak_MPa * 1e6)**2)

print("TESTS ON TWO LOPSIDED HOLES (nu = -0.5, 0, 0.45)")
print(f"porosity                               {lopsided.phi:.4f}")
print(f"E*/E, lowest and highest direction     {ratios[1].min():.4f} "
      f"{ratios[1].max():.4f}")
print(f"largest change of E*/E with nu         {direction_spread:.1e}")
print(f"largest error of compliance law        {shift_error:.1e}")
print(f"error of mean determinant              {det_error:.1e}")
print(f"relative rms change of stress field    {field_change:.1e}")
print(f"dilute slope of E/E* (circles)         {dilute_slope:.3f}")
print("EXAMPLE: PERFORATED SiCOH MEMBRANE")
print(f"solid modulus, Poisson ratio           {E_solid:.1f} GPa, {nu_solid}")
print(f"pitch, diameter, thickness             {pitch} {diameter} {thickness} um")
print(f"porosity                               {array.phi:.4f}")
print("nu    E*/E axis  E*/E diag  K*/K    G*/G    nu*   (G: shear along axes)")
for nu in example_nus:
    print(f"{nu:.2f}  {E_axis[nu]:.6f}   {E_diag[nu]:.6f}   {bulk[nu]:.4f}  "
          f"{shear[nu]:.4f}  {nu_eff[nu]:.4f}")
print(f"change of axis ratio over these nu     {example_spread:.1e}")
print(f"change of axis ratio, coarser elements {mesh_change:.1e}")
print(f"mean (tr stress)^2 / (mean stress)^2   {mean_trace_sq:.5f}")
print(f"E* along array                         "
      f"{E_axis[nu_solid] * E_solid:.3f} GPa")
print(f"E* along diagonal                      "
      f"{E_diag[nu_solid] * E_solid:.3f} GPa")
print(f"mean tension                           {tension:.1f} MPa")
print(f"mean strain along array                "
      f"{tension / (E_axis[nu_solid] * E_solid * 1e3) * 100:.3f} %")
print("NEGLECTED EFFECTS (load along array)")
for nu in example_nus:
    print(f"long-hole E_T/E at nu = {nu:.2f}           {E_long[nu]:.5f}")
print(f"3D E/E, thickness 0.1 um               {E_thin:.5f}")
print(f"3D E/E, thickness 2 um                 {E_thick:.5f}")
print(f"rim width, excess modulus              {rim_width * 1e3:.0f} nm, "
      f"{rim_excess:.0f} GPa")
print(f"E*/E with rim                          {E_rim[nu_solid]:.5f}")
print(f"rise of E* due to rim                  "
      f"{(E_rim[nu_solid] / E_axis[nu_solid] - 1) * 100:.2f} %")
print(f"change with nu (0.15-0.35), this rim   "
      f"{np.ptp(list(E_rim.values())):.1e}")
print(f"rim stiffness / (E pitch), this rim    {rim:.3f}")
print(f"change with nu, rim stiffness ratio 1  "
      f"{np.ptp(list(E_strong.values())):.4f}")
print(f"highest edge stress / mean stress      {peak:.3f}")
print(f"lowest edge stress / mean stress       {lowest:.3f}")
print(f"highest edge stress                    {peak_MPa:.1f} MPa")
print(f"highest edge strain                    "
      f"{peak_MPa / (E_solid * 1e3) * 100:.2f} %")
print(f"edge compression                       {-lowest * tension:.1f} MPa")
print(f"buckling stress of a hinged strip      {wrinkle:.0f} MPa")
print(f"rough crack energy                     {crack_energy:.1f} J/m2")
print(f"critical edge flaw                     {flaw * 1e6:.2f} um")
print(f"width of solid between holes           {pitch - diameter:.2f} um")
print("ALL CHECKS PASSED")
```

Output:

```
TESTS ON TWO LOPSIDED HOLES (nu = -0.5, 0, 0.45)
porosity                               0.2192
E*/E, lowest and highest direction     0.4477 0.5891
largest change of E*/E with nu         6.1e-08
largest error of compliance law        5.2e-07
error of mean determinant              2.3e-07
relative rms change of stress field    3.3e-04
dilute slope of E/E* (circles)         2.999
EXAMPLE: PERFORATED SiCOH MEMBRANE
solid modulus, Poisson ratio           10.0 GPa, 0.25
pitch, diameter, thickness             2.0 1.0 0.1 um
porosity                               0.1963
nu    E*/E axis  E*/E diag  K*/K    G*/G    nu*   (G: shear along axes)
0.15  0.616824   0.515065   0.6347  0.4521  0.1740
0.25  0.616824   0.515065   0.6052  0.4728  0.2357
0.35  0.616824   0.515065   0.5706  0.4920  0.2973
change of axis ratio over these nu     1.1e-09
change of axis ratio, coarser elements 4.8e-07
mean (tr stress)^2 / (mean stress)^2   1.62121
E* along array                         6.168 GPa
E* along diagonal                      5.151 GPa
mean tension                           20.0 MPa
mean strain along array                0.324 %
NEGLECTED EFFECTS (load along array)
long-hole E_T/E at nu = 0.15           0.62007
long-hole E_T/E at nu = 0.25           0.62592
long-hole E_T/E at nu = 0.35           0.63490
3D E/E, thickness 0.1 um               0.61683
3D E/E, thickness 2 um                 0.62085
rim width, excess modulus              5 nm, 40 GPa
E*/E with rim                          0.63656
rise of E* due to rim                  3.20 %
change with nu (0.15-0.35), this rim   1.5e-04
rim stiffness / (E pitch), this rim    0.010
change with nu, rim stiffness ratio 1  0.0359
highest edge stress / mean stress      3.278
lowest edge stress / mean stress       -0.610
highest edge stress                    65.6 MPa
highest edge strain                    0.66 %
edge compression                       12.2 MPa
buckling stress of a hinged strip      88 MPa
rough crack energy                     3.0 J/m2
critical edge flaw                     1.77 um
width of solid between holes           1.00 um
ALL CHECKS PASSED
```
